# Dielectric breakdown statistics with a gamma-distributed defect density: a numerical check

```python
# Result under test: if breakdown is the first event of a Poisson process
# with mean count g*x, x = (t/eta)**b, and the relative defect density g is
# gamma distributed (mean 1, shape a), then F = 1 - (1 + x/a)**(-a).
# F: failed fraction; S = 1-F; H = -ln S; t: time; eta: time scale;
# b: early Weibull slope; Weibull-plot slope = d ln(H) / d ln(t).
# Example: rough typical values for copper lines in porous SiCOH.
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import gamma, gammaln

a, b, eta = 1.2, 1.5, 1.0e4


def gamma_average(func, shape):
    """Average func(g) over the gamma density, integrating in ln g."""
    step = 0.01
    y = np.arange(-60 / shape - 12, 8, step)
    g = np.exp(y)
    log_weight = shape * (y - g + np.log(shape)) - gammaln(shape)
    return step * np.sum(np.exp(log_weight) * func(g))


def failure_quad(x, shape=a):
    return gamma_average(lambda g: -np.expm1(-g * x), shape)


def survival_quad(x, shape=a):
    return gamma_average(lambda g: np.exp(-g * x), shape)


def hazard_sum_quad(x):
    if x < 1:
        return -np.log1p(-failure_quad(x))
    return -np.log(survival_quad(x))


def failure_law(x, shape=a):
    return -np.expm1(-shape * np.log1p(x / shape))


def slope_law(x):
    u = x / a
    return b * u / ((1 + u) * np.log1p(u))


def time_law(fraction):
    x = a * np.expm1(-np.log1p(-fraction) / a)
    return eta * x ** (1 / b)


def log_slope(func, x, h=1e-3):
    """Derivative of ln(func) with respect to ln(t)."""
    up, down = func(x * np.exp(b * h)), func(x * np.exp(-b * h))
    return np.log(up / down) / (2 * h)


def solve_x(func, fraction):
    root = brentq(lambda v: np.log(func(np.exp(v)) / fraction),
                  -30, 15, xtol=1e-12)
    return np.exp(root)


# Gamma average and its early, late and nearly uniform limits.
worst = 0.0
for shape in (0.3, 1.2, 5.0):
    for x in (1e-6, 0.01, 1.0, 30.0, 1000.0):
        exact = failure_quad(x, shape)
        worst = max(worst, abs(failure_law(x, shape) / exact - 1))
        ratio = (1 + x / shape) ** (-shape) / survival_quad(x, shape)
        worst = max(worst, abs(ratio - 1))
assert worst < 1e-8
x = 1e-3
curvature = (x - failure_quad(x)) / x**2
assert abs(curvature / ((1 + 1 / a) / 2) - 1) < 0.01
x, large_shape = 0.5, 200.0
excess = survival_quad(x, large_shape) * np.exp(x) - 1
assert abs(excess / (x**2 / (2 * large_shape)) - 1) < 0.02

# Slope of the Weibull plot: value, monotone fall and both limits.
grid = np.geomspace(1e-3, 100, 25)
slopes = np.array([log_slope(hazard_sum_quad, x) for x in grid])
assert np.max(np.abs(slopes - slope_law(grid))) < 1e-5
assert np.all(np.diff(slopes) < 0)
u = 0.01
early = log_slope(hazard_sum_quad, u * a) / b
assert abs(1 - early - u / 2) < 0.5 * u**2
u = 1e6
late = log_slope(hazard_sum_quad, u * a)
assert abs(late * np.log(u) / b - 1) < 1e-4
assert abs(log_slope(survival_quad, u * a) + a * b) < 1e-4

# Depletion of dense structures sets the hazard.
for x in (0.1, 1.0, 7.0):
    mean_g = gamma_average(lambda g: g * np.exp(-g * x), a)
    mean_g /= survival_quad(x)
    assert abs(mean_g * (1 + x / a) - 1) < 1e-9
    h = 1e-3
    rate = (hazard_sum_quad(x * np.exp(b * h))
            - hazard_sum_quad(x * np.exp(-b * h))) / (2 * h)
    assert abs(rate / (b * x * mean_g) - 1) < 1e-5
# Redrawing the density in each short interval removes the depletion.
x, intervals = 3.0, 100000
redrawn = intervals * np.log1p(-failure_quad(x / intervals))
assert abs(redrawn + x) < 1e-4

# Simulation of individual weak spots, without using the averaged law.
rng = np.random.default_rng(7)
samples, mean_spots = 100000, 20.0
density = rng.gamma(a, 1 / a, samples)
counts = rng.poisson(mean_spots * density)
owner = np.repeat(np.arange(samples), counts)
last_time = eta * mean_spots ** (1 / b)
activation = last_time * rng.random(owner.size) ** (1 / b)
first = np.full(samples, np.inf)
np.minimum.at(first, owner, activation)
for x in (0.05, 0.5, 3.0, 15.0):
    expected = failure_law(x)
    observed = np.mean(first <= eta * x ** (1 / b))
    error = np.sqrt(expected * (1 - expected) / samples)
    assert abs(observed - expected) < 5 * error
sim_median = np.median(first)
assert abs(sim_median / time_law(0.5) - 1) < 0.02

# Percentiles and mean lifetime.
fraction63 = 1 - np.exp(-1)
for fraction in (1e-4, 0.1, fraction63, 0.9, 0.99):
    direct = eta * solve_x(failure_quad, fraction) ** (1 / b)
    assert abs(direct / time_law(fraction) - 1) < 1e-7
mean_time = eta * a ** (1 / b) * gamma(1 + 1 / b)
mean_time *= gamma(a - 1 / b) / gamma(a)
log_times = np.arange(-40, 35, 0.05)
terms = [survival_quad(np.exp(b * v)) * np.exp(v) for v in log_times]
assert abs(0.05 * eta * np.sum(terms) / mean_time - 1) < 1e-7

# Size scaling: one common density, or independently drawn blocks.
test_length, product_length = 0.01, 10.0
m = product_length / test_length


def common_failure(x):
    return failure_quad(m * x)


def block_failure(x):
    return -np.expm1(m * np.log1p(-failure_quad(x)))


target = 1e-4
product_times = {}
for fraction in (target, 0.5):
    common = eta * solve_x(common_failure, fraction) ** (1 / b)
    blocks = eta * solve_x(block_failure, fraction) ** (1 / b)
    assert abs(common / (time_law(fraction) * m ** (-1 / b)) - 1) < 1e-7
    shape = m * a
    x_block = a * np.expm1(-np.log1p(-fraction) / shape)
    assert abs(blocks / (eta * x_block ** (1 / b)) - 1) < 1e-6
    product_times[fraction] = (common, blocks)
assert abs(product_times[target][0] / product_times[target][1] - 1) < 1e-4
assert product_times[0.5][0] > 1.1 * product_times[0.5][1]
four = survival_quad(0.7) ** 4
assert abs(survival_quad(2.8, 4 * a) / four - 1) < 1e-9

# Straight Weibull line through the 10% and 90% points.
t10, t90 = time_law(0.1), time_law(0.9)
h10, h90 = -np.log(0.9), -np.log(0.1)
line_slope = np.log(h90 / h10) / np.log(t90 / t10)
needed_h = -np.log1p(-target) / m
line_time = t10 * (needed_h / h10) ** (1 / line_slope)
stress_time = product_times[target][0]
assert line_slope < b and line_time < stress_time

# Projection to use conditions with two field laws of equal stress slope,
# assuming the same activation energy at the stress and use fields.
spacing, stress_v, use_v = 30.0, 12.0, 1.2
stress_field = stress_v / spacing * 10
use_field = use_v / spacing * 10
root_gamma = 16.0
linear_gamma = root_gamma / (2 * np.sqrt(stress_field))
stress_T, use_T, activation_eV = 398.15, 378.15, 0.5
k_eV = constants.k / constants.e
heat_factor = np.exp(activation_eV / k_eV * (1 / use_T - 1 / stress_T))
root_factor = np.exp(root_gamma * (stress_field**0.5 - use_field**0.5))
linear_factor = np.exp(linear_gamma * (stress_field - use_field))
root_life = stress_time * heat_factor * root_factor
linear_life = stress_time * heat_factor * linear_factor

# Spacing variation between structures, with and without clustering.
spacing_sigma = 0.6
z = np.arange(-6, 6.01, 0.05)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()
local_field = stress_v / (spacing + spacing_sigma * z) * 10
boost = np.exp(b * root_gamma * (local_field**0.5 - stress_field**0.5))
boost_mean = np.sum(weight * boost)
boost_var = np.sum(weight * boost**2) / boost_mean**2 - 1


def spread_clustered(x):
    return np.sum(weight * failure_law(x * boost))


def spread_only(x):
    return np.sum(weight * -np.expm1(-x * boost))


def spread_only_hazard(x):
    return -np.log1p(-spread_only(x))


low_shift = (solve_x(spread_clustered, target / m)
             / solve_x(failure_law, target / m)) ** (1 / b)
high_shift = (solve_x(spread_clustered, 0.9)
              / solve_x(failure_law, 0.9)) ** (1 / b)
spread_slope = log_slope(spread_only_hazard, solve_x(spread_only, 0.9))
assert spread_slope < b

# Other neglected effects.
kelvin_shift = np.expm1(activation_eV / k_eV
                        * (1 / (stress_T - 1) - 1 / stress_T))
x_low = (stress_time / eta) ** b
b_error = 0.1
b_factor = x_low ** (1 / (b + b_error) - 1 / b)
line_height, cell_size = 60.0, 1.0
cells = test_length * 1e9 * line_height / cell_size**2
x99 = (time_law(0.99) / eta) ** b
cell_error = -cells * np.log1p(-x99 / cells) - x99

print(f"Shape a: {a:.2f}; early slope b: {b:.2f} (dimensionless)")
print(f"Time scale eta at stress: {eta:.3e} s")
print(f"Relative standard deviation of density: {a**-0.5:.3f}")
print(f"Largest relative quadrature deviation: {worst:.1e}")
print(f"Simulated median, {samples} structures: {sim_median:.0f} s")
print("Failed fraction; clustered t (s); Weibull t (s); local slope;"
      " mean g of survivors")
for fraction in (1e-4, 0.01, 0.1, 0.5, fraction63, 0.9, 0.99):
    t = time_law(fraction)
    pure = eta * (-np.log1p(-fraction)) ** (1 / b)
    x = (t / eta) ** b
    print(f"{fraction:.4f}; {t:.4g}; {pure:.4g}; {slope_law(x):.3f};"
          f" {1 / (1 + x / a):.3f}")
print(f"Mean lifetime at stress: {mean_time:.4g} s")
print(f"Tail exponent a*b: {a * b:.2f} (dimensionless)")
print(f"Test length: {test_length:.2f} m; product: {product_length:.1f} m")
print(f"Length ratio m: {m:.0f}; target fraction: {target:.1e}")
for fraction, (common, blocks) in product_times.items():
    print(f"Product t at F={fraction:.4f}: common density {common:.5g} s;"
          f" independent blocks {blocks:.5g} s")
print(f"Slope of line through 10% and 90%: {line_slope:.3f}")
print(f"Product target time from that line: {line_time:.4g} s")
print(f"Clustered time / line time: {stress_time / line_time:.1f}")
print(f"Spacing: {spacing:.1f} nm; stress: {stress_v:.1f} V;"
      f" use: {use_v:.1f} V")
print(f"Stress field: {stress_field:.2f} MV/cm;"
      f" use field: {use_field:.2f} MV/cm")
print(f"Stress temperature: {stress_T:.2f} K; use: {use_T:.2f} K")
print(f"Activation energy: {activation_eV:.2f} eV")
print(f"Root-field coefficient: {root_gamma:.1f} (cm/MV)^0.5")
print(f"Linear-field coefficient: {linear_gamma:.2f} cm/MV")
print(f"Temperature factor: {heat_factor:.2f}")
print(f"Field factors: root {root_factor:.2e}; linear {linear_factor:.2e}")
print(f"Use life, root field: {root_life:.2e} s ="
      f" {root_life / constants.year:.1f} years")
print(f"Use life, linear field: {linear_life:.2e} s ="
      f" {linear_life / constants.year:.4f} years")
print(f"Ratio of the two use lives: {root_life / linear_life:.0f}")
print(f"Spacing standard deviation: {spacing_sigma:.2f} nm")
print(f"Relative variance of g*x: spacing {boost_var:.3f};"
      f" clustering {1 / a:.3f}")
print(f"Spacing effect, time factor at F={target / m:.1e}: {low_shift:.3f}")
print(f"Spacing effect, time factor at F=0.9: {high_shift:.3f}")
print(f"Slope at F=0.9, spacing variation alone: {spread_slope:.3f}")
print(f"Lifetime change for 1 K cooler: {100 * kelvin_shift:.2f} %")
print(f"Product time factor if b is {b_error:.1f} higher: {b_factor:.2f}")
print(f"Line height: {line_height:.0f} nm; cell edge: {cell_size:.1f} nm")
print(f"Breakdown cells in test line: {cells:.2e}")
print(f"Finite-cell change of H at g=1, 99% time: {cell_error:.1e}")
print("OK")
```

Output:

```
Shape a: 1.20; early slope b: 1.50 (dimensionless)
Time scale eta at stress: 1.000e+04 s
Relative standard deviation of density: 0.913
Largest relative quadrature deviation: 9.1e-13
Simulated median, 100000 structures: 9627 s
Failed fraction; clustered t (s); Weibull t (s); local slope; mean g of survivors
0.0001; 21.55; 21.55; 1.500; 1.000
0.0100; 467; 465.7; 1.494; 0.992
0.1000; 2297; 2231; 1.436; 0.916
0.5000; 9583; 7832; 1.139; 0.561
0.6321; 1.346e+04; 1e+04; 1.018; 0.435
0.9000; 3.651e+04; 1.744e+04; 0.667; 0.147
0.9900; 1.437e+05; 2.768e+04; 0.382; 0.022
Mean lifetime at stress: 1.848e+04 s
Tail exponent a*b: 1.80 (dimensionless)
Test length: 0.01 m; product: 10.0 m
Length ratio m: 1000; target fraction: 1.0e-04
Product t at F=0.0001: common density 0.21546 s; independent blocks 0.21545 s
Product t at F=0.5000: common density 95.833 s; independent blocks 78.337 s
Slope of line through 10% and 90%: 1.115
Product target time from that line: 0.009139 s
Clustered time / line time: 23.6
Spacing: 30.0 nm; stress: 12.0 V; use: 1.2 V
Stress field: 4.00 MV/cm; use field: 0.40 MV/cm
Stress temperature: 398.15 K; use: 378.15 K
Activation energy: 0.50 eV
Root-field coefficient: 16.0 (cm/MV)^0.5
Linear-field coefficient: 4.00 cm/MV
Temperature factor: 2.16
Field factors: root 3.18e+09; linear 1.79e+06
Use life, root field: 1.48e+09 s = 47.0 years
Use life, linear field: 8.35e+05 s = 0.0265 years
Ratio of the two use lives: 1774
Spacing standard deviation: 0.60 nm
Relative variance of g*x: spacing 0.273; clustering 0.833
Spacing effect, time factor at F=1.0e-07: 0.920
Spacing effect, time factor at F=0.9: 1.062
Slope at F=0.9, spacing variation alone: 1.224
Lifetime change for 1 K cooler: 3.74 %
Product time factor if b is 0.1 higher: 1.96
Line height: 60 nm; cell edge: 1.0 nm
Breakdown cells in test line: 6.00e+08
Finite-cell change of H at g=1, 99% time: 2.5e-06
OK
```
